# No hyperfine field at the centre of a hollow spherical spin cloud: a program that tests the result

```python
"""Hyperfine field at a nucleus from a collinear electron spin density.

Result under test, for spin density rho = n_up - n_down along z:
  B_z(0) = (g_e/2) (mu_0 mu_B / 4 pi) * K,
  K = (8 pi/3) rho(0) + integral rho (3 cos^2 theta - 1)/r^3 dV,
where the integral sees only the l = 2 part of rho:
  (8 pi/5) * integral rho_2(r) dr/r  for  rho = sum_l rho_l(r) P_l(cos theta).
Independent road: Biot-Savart integral over the bound current curl M.
K is in bohr^-3; lengths are in bohr. The atom is phosphorus, 3p^3 quartet.
ROHF: paired orbitals identical. UHF: up and down orbitals independent.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf

# Quadrature grid: logarithmic radius, three panels in cos(theta), uniform phi
nodes, weights = np.polynomial.legendre.leggauss(400)
log_min, log_max = np.log(1e-7), np.log(60.0)
radius = np.exp(0.5 * (log_max - log_min) * (nodes + 1) + log_min)
radial_weight = 0.5 * (log_max - log_min) * weights * radius**3
panel_nodes, panel_weights = np.polynomial.legendre.leggauss(4)
magic = 1 / np.sqrt(3)
edges = [-1.0, -magic, magic, 1.0]
cosines = np.concatenate([(b - a) / 2 * panel_nodes + (a + b) / 2
                          for a, b in zip(edges[:-1], edges[1:])])
cosine_weights = np.concatenate([(b - a) / 2 * panel_weights
                                 for a, b in zip(edges[:-1], edges[1:])])
angles = 2 * np.pi * (np.arange(8) + 0.5) / 8
R, C, PHI = [a.ravel() for a in
             np.meshgrid(radius, cosines, angles, indexing="ij")]
volume = (radial_weight[:, None, None] * cosine_weights[None, :, None]
          * np.full(8, 2 * np.pi / 8)[None, None, :]).ravel()
S = np.sqrt(1 - C**2)
X, Y, Z = R * S * np.cos(PHI), R * S * np.sin(PHI), R * C


def current_field_z(grad_x, grad_y):
    """K from Biot-Savart with the bound current of a z magnetization."""
    return -np.sum(volume * (X * grad_x + Y * grad_y) / R**3)


def dipole_integral(density, region=1.0):
    return np.sum(volume * region * density * (3 * C**2 - 1) / R**3)


# Model densities: Biot-Savart against the derived formula, l by l
x, y, z = sp.symbols("x y z", real=True)
r = sp.sqrt(x**2 + y**2 + z**2)
gauss = sp.exp(-r**2)
shell = sp.exp(-4 * (r - 3)**2)


def gradient_on_grid(expression):
    return [sp.lambdify((x, y, z), sp.diff(expression, v), "numpy")(X, Y, Z)
            for v in (x, y)]


solid = [sp.Integer(1), z, (3 * z**2 - r**2) / 2,
         (5 * z**3 - 3 * z * r**2) / 2,
         (35 * z**4 - 30 * z**2 * r**2 + 3 * r**4) / 8]
l2_radial = quad(lambda q: q * np.exp(-q * q), 0, np.inf)[0]
expected = [8 * np.pi / 3, 0.0, 8 * np.pi / 5 * l2_radial, 0.0, 0.0]
model_fields = []
for polynomial, target in zip(solid, expected):
    value = current_field_z(*gradient_on_grid(polynomial * gauss))
    assert abs(value - target) < 1e-8
    model_fields.append(value)

shell_field = current_field_z(*gradient_on_grid(shell))
assert abs(shell_field) < 1e-8
l2_shell_field = current_field_z(
    *gradient_on_grid(shell * (3 * z**2 / r**2 - 1) / 2))
l2_shell_formula = 8 * np.pi / 5 * quad(
    lambda q: np.exp(-4 * (q - 3)**2) / q, 0.01, 8, points=[3])[0]
assert abs(l2_shell_field - l2_shell_formula) < 1e-7

# Transverse field of an xz-shaped density
grad_x_xz = gradient_on_grid(x * z * gauss)[0]
transverse_current = np.sum(volume * Z * grad_x_xz / R**3)
transverse_formula = np.sum(volume * 3 * (X * Z)**2 * np.exp(-R**2) / R**5)
assert abs(transverse_current - transverse_formula) < 1e-8
assert transverse_formula > 0.1

# Unit spin direction 2 cos(theta) r_hat - z_hat: kernel average is not zero
unit = np.array([X, Y, Z]) / R
direction = 2 * C * unit - np.array([[0.0], [0.0], [1.0]])
assert np.allclose(np.sum(direction**2, axis=0), 1)
kernel = 3 * np.sum(direction * unit, axis=0) * C - direction[2]
twisted_average = np.sum(volume * kernel) / np.sum(volume)
assert abs(twisted_average - 4 / 3) < 1e-10


# Phosphorus atom
def phosphorus(ratio, s_count, p_count):
    basis = [[0, [0.04 * ratio**k, 1.0]] for k in range(s_count)]
    basis += [[1, [0.04 * ratio**k, 1.0]] for k in range(p_count)]
    return gto.M(atom="P 0 0 0", basis={"P": basis}, spin=3, verbose=0)


def converge(method):
    method.conv_tol = 1e-10
    method.conv_tol_grad = 1e-6
    method.max_cycle = 100
    method.kernel()
    assert method.converged
    return method


def s_shell_densities(mol, method):
    """Densities at the nucleus of the occupied s orbitals, up and down."""
    at_origin = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))
    result = []
    for spin in (0, 1):
        occupied = method.mo_coeff[spin][:, method.mo_occ[spin] > 0]
        values = (at_origin @ occupied)[0]**2
        s_values = values[values > 0.1]
        assert len(s_values) == 3
        result.append(s_values)
    return np.array(result)


mol = phosphorus(2.0, 28, 18)
rohf = converge(scf.ROHF(mol))
uhf = converge(scf.UHF(mol))
sparse_mol = phosphorus(2.3, 23, 14)
sparse_uhf = converge(scf.UHF(sparse_mol))
kinetic = np.einsum("sij,ji->", np.asarray(uhf.make_rdm1()),
                    mol.intor("int1e_kin"))
assert abs(uhf.e_tot / kinetic + 1) < 1e-4   # virial theorem

ao = mol.eval_gto("GTOval_sph_deriv1", np.column_stack([X, Y, Z]))
ao_origin = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))


def density_data(orbitals):
    """Density on the grid, its x and y gradients, density at the nucleus."""
    phi = ao[0] @ orbitals
    gradients = [2 * np.sum(phi * (ao[k] @ orbitals), axis=1) for k in (1, 2)]
    return (np.sum(phi**2, axis=1), gradients[0], gradients[1],
            np.sum((ao_origin @ orbitals)**2))


# Bare 3p^3 cloud from ROHF, and one p_z orbital taken out of it
open_shell = rohf.mo_coeff[:, rohf.mo_occ == 1]
assert open_shell.shape[1] == 3
cloud, cloud_gx, cloud_gy, cloud_origin = density_data(open_shell)
labels = mol.ao_labels(fmt=None)
pz_rows = [i for i, lab in enumerate(labels)
           if lab[2].endswith("p") and lab[3] == "z"]
strongest = max(pz_rows, key=lambda i: np.linalg.norm(open_shell[i]))
mix = open_shell[strongest] / np.linalg.norm(open_shell[strongest])
pz_orbital = open_shell @ mix
pz, pz_gx, pz_gy, pz_origin = density_data(pz_orbital[:, None])

# <r^-3> from analytic radial Gaussian integrals
exponents = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)
                      if mol.bas_angular(i) == 1])
norms = np.sqrt(8 * (2 * exponents)**2.5 / (3 * np.sqrt(np.pi)))
radial_coeff = pz_orbital[pz_rows] * norms
inverse_cube = radial_coeff @ (
    1 / (2 * (exponents[:, None] + exponents[None, :]))) @ radial_coeff

pz_dipole = dipole_integral(pz)
others_dipole = dipole_integral(cloud - pz)
cloud_dipole = dipole_integral(cloud)
cones = dipole_integral(cloud, np.abs(C) > magic)
belt = dipole_integral(cloud, np.abs(C) < magic)
assert abs(pz_dipole - 0.8 * inverse_cube) < 1e-4
assert abs(others_dipole + 0.8 * inverse_cube) < 1e-4
assert abs(current_field_z(pz_gx, pz_gy) - pz_dipole) < 1e-4
assert abs(cones - 2 / np.sqrt(3) * inverse_cube) < 1e-4
assert abs(belt + 2 / np.sqrt(3) * inverse_cube) < 1e-4
cloud_current = current_field_z(cloud_gx, cloud_gy)
assert abs(cloud_dipole) < 1e-4 and abs(cloud_origin) < 1e-6
assert abs(cloud_current) < 1e-4

# Full UHF spin density
up = density_data(uhf.mo_coeff[0][:, uhf.mo_occ[0] > 0])
down = density_data(uhf.mo_coeff[1][:, uhf.mo_occ[1] > 0])
spin, spin_gx, spin_gy, spin_origin = [a - b for a, b in zip(up, down)]
spin_count = np.sum(volume * spin)
assert abs(spin_count - 3) < 1e-6
uhf_dipole = dipole_integral(spin)
uhf_current = current_field_z(spin_gx, spin_gy)
uhf_contact = 8 * np.pi / 3 * spin_origin
assert abs(uhf_dipole) < 1e-4
assert abs(uhf_current - uhf_contact - uhf_dipole) < 1e-4

shells = s_shell_densities(mol, uhf)
shell_spin = shells[0] - shells[1]
assert abs(shell_spin.sum() - spin_origin) < 1e-6
sparse_shells = s_shell_densities(sparse_mol, sparse_uhf)
sparse_origin = np.sum(sparse_shells[0] - sparse_shells[1])
basis_change = abs(sparse_origin - spin_origin)
assert basis_change < 0.02 * np.sum(np.abs(shell_spin))
assert abs(spin_origin) > 3 * basis_change
assert abs(spin_origin) > 1e-3

# Conversion to tesla
g_e = const.value("electron g factor")
mu_B = const.value("Bohr magneton")
bohr = const.value("Bohr radius")
field_unit = const.mu_0 * mu_B / (4 * np.pi * bohr**3)
tesla = g_e / 2 * field_unit

print("Model densities, K from the current integral (bohr^-3)")
for l, value in enumerate(model_fields):
    print(f"  r^{l} P_{l} exp(-r^2): K = {value:.6f}")
print(f"  spherical shell at r = 3 bohr: |K| = {abs(shell_field):.1e}")
print(f"  same shell times P_2, current: K = {l2_shell_field:.6f}")
print(f"  same shell times P_2, formula: K = {l2_shell_formula:.6f}")
print(f"  xz exp(-r^2), transverse K = {transverse_current:.6f}")
print(f"Twisted spin direction, kernel average = {twisted_average:.6f}")
print(f"Electron g factor = {g_e:.6f}")
print(f"mu_0 mu_B/(4 pi a0^3) = {field_unit:.5f} T")
print(f"Field per unit K = {tesla:.5f} T bohr^3")
print("Phosphorus atom, ROHF, bare 3p^3 cloud, M_S = +3/2")
print(f"  total energy = {rohf.e_tot:.5f} hartree")
print(f"  <r^-3> of 3p = {inverse_cube:.4f} bohr^-3")
print(f"  K of one 3p_z = {pz_dipole:.4f} bohr^-3")
print(f"  field of one 3p_z = {tesla * pz_dipole:.3f} T")
print(f"  field of 3p_x and 3p_y together = {tesla * others_dipole:.3f} T")
print(f"  field of polar cones, whole cloud = {tesla * cones:.3f} T")
print(f"  field of equatorial belt, whole cloud = {tesla * belt:.3f} T")
print(f"  size of total field, current road = "
      f"{abs(tesla * cloud_current):.1e} T")
print(f"  density of cloud at nucleus = {cloud_origin:.1e} bohr^-3")
print("Phosphorus atom, UHF, M_S = +3/2")
print(f"  total energy = {uhf.e_tot:.5f} hartree")
print(f"  integrated spin density = {spin_count:.6f} electrons")
for name, a, b, d in zip(("1s", "2s", "3s"), shells[0], shells[1], shell_spin):
    print(f"  {name} at nucleus: up {a:.4f}, down {b:.4f}, "
          f"difference {d:+.4f} bohr^-3")
print(f"  spin density at nucleus = {spin_origin:+.4f} bohr^-3")
print(f"  same, sparser basis = {sparse_origin:+.4f} bohr^-3")
print(f"  contact field = {tesla * uhf_contact:+.3f} T")
print(f"  size of dipole field = {abs(tesla * uhf_dipole):.1e} T")
print(f"  total field, current road = {tesla * uhf_current:+.3f} T")
print("all tests passed")
```

Output:

```
Model densities, K from the current integral (bohr^-3)
  r^0 P_0 exp(-r^2): K = 8.377580
  r^1 P_1 exp(-r^2): K = 0.000000
  r^2 P_2 exp(-r^2): K = 2.513274
  r^3 P_3 exp(-r^2): K = -0.000000
  r^4 P_4 exp(-r^2): K = 0.000000
  spherical shell at r = 3 bohr: |K| = 3.7e-15
  same shell times P_2, current: K = 1.506437
  same shell times P_2, formula: K = 1.506437
  xz exp(-r^2), transverse K = 1.256637
Twisted spin direction, kernel average = 1.333333
Electron g factor = -2.002319
mu_0 mu_B/(4 pi a0^3) = 6.25841 T
Field per unit K = -6.26567 T bohr^3
Phosphorus atom, ROHF, bare 3p^3 cloud, M_S = +3/2
  total energy = -340.71877 hartree
  <r^-3> of 3p = 3.3107 bohr^-3
  K of one 3p_z = 2.6486 bohr^-3
  field of one 3p_z = -16.595 T
  field of 3p_x and 3p_y together = 16.595 T
  field of polar cones, whole cloud = -23.953 T
  field of equatorial belt, whole cloud = 23.953 T
  size of total field, current road = 5.9e-11 T
  density of cloud at nucleus = 1.5e-24 bohr^-3
Phosphorus atom, UHF, M_S = +3/2
  total energy = -340.71927 hartree
  integrated spin density = 3.000000 electrons
  1s at nucleus: up 1008.9440, down 1009.2975, difference -0.3535 bohr^-3
  2s at nucleus: up 74.5070, down 74.2732, difference +0.2338 bohr^-3
  3s at nucleus: up 5.5971, down 5.6163, difference -0.0193 bohr^-3
  spin density at nucleus = -0.1389 bohr^-3
  same, sparser basis = -0.1388 bohr^-3
  contact field = +7.291 T
  size of dipole field = 1.0e-11 T
  total field, current road = +7.291 T
all tests passed
```
